# Escape from an absorbing Coulomb centre in one dimension: test program

```python
"""Escape of a Brownian carrier from an absorbing Coulomb centre on a line.

Result under test: a carrier starting at x0 > 0 (downstream) in the energy
    U/kT = -rc/x - f*x,   rc = e^2/(4 pi eps kT),   f = e F/kT,
avoids absorption at x = 0 with probability
    P = S(x0) / [2 sqrt(rc/f) K1(2 sqrt(rc f))],
    S(x) = integral from 0 to x of exp(-rc/y - f y) dy,
and P/f tends to I0 = x0 exp(-rc/x0) - rc E1(rc/x0) as the field vanishes.
Lengths are in nm, fields in MV/cm, unless a test is dimensionless.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import exp1, k1


def integrate(func, low, high, marks):
    """Quadrature split at the given marks."""
    edges = [low] + sorted(m for m in set(marks) if low < m < high) + [high]
    return sum(quad(func, p, q, epsabs=0, epsrel=1e-10, limit=300)[0]
               for p, q in zip(edges[:-1], edges[1:]))


def scale(rc, f, high=np.inf, low=0.0, screening=np.inf):
    """Integral of exp(U/kT); the tail beyond 60/f is below exp(-60)/f."""
    marks = [0.1 * rc, rc, 10 * rc, 100 * rc]
    if f > 0:
        high = min(high, 60 / f)
        marks += [np.sqrt(rc / f), 1 / f, 10 / f]
    return integrate(lambda x: np.exp(-rc * np.exp(-x / screening) / x - f * x),
                     low, high, marks)


def bessel_total(rc, f):
    return 2 * np.sqrt(rc / f) * k1(2 * np.sqrt(rc * f))


def escape(rc, f, x0):
    return scale(rc, f, x0) / bessel_total(rc, f)


def zero_field_integral(rc, x0):
    return x0 * np.exp(-rc / x0) - rc * exp1(rc / x0)


def solve_backward(rc, f, x0, near, far, leak=0.0, n=20000):
    """Finite differences in y = ln x for P'' - u'P' - leak*(P - 1) = 0,
    P(near) = 0, P(far) = 1; leak = (rate of leaving the line)/D."""
    y = np.linspace(np.log(near), np.log(far), n + 1)
    h = y[1] - y[0]
    x = np.exp(y[1:-1])
    drift = 1 + rc / x - f * x
    lower = 1 / h**2 + drift / (2 * h)
    upper = 1 / h**2 - drift / (2 * h)
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = upper[:-1]
    bands[1] = -2 / h**2 - leak * x**2
    bands[2, :-1] = lower[1:]
    rhs = -leak * x**2
    rhs[-1] -= upper[-1]
    inner = solve_banded((1, 1), bands, rhs)
    return np.interp(np.log(x0), y, np.concatenate(([0.0], inner, [1.0])))


def solve_hopping(rc, f, x0, spacing):
    """Nearest-neighbour hopping, rates exp(-change of U/2kT); site 1 absorbs."""
    last = int(20 / f / spacing)
    site = np.arange(1, last + 1) * spacing
    u = -rc / site - f * site
    up = 1 / (1 + np.exp((u[2:] - u[:-2]) / 2))
    bands = np.zeros((3, last - 2))
    bands[0, 1:] = -up[:-1]
    bands[1] = 1.0
    bands[2, :-1] = -(1 - up[1:])
    rhs = np.zeros(last - 2)
    rhs[-1] = up[-1]
    inner = solve_banded((1, 1), bands, rhs)
    return inner[int(round(x0 / spacing)) - 2]


# ---------- dimensionless tests ----------
# Brownian paths simulated from the stochastic equation of motion, D = 1
rng = np.random.default_rng(7)
walkers, dt = 20000, 5e-4
x = np.full(walkers, 1.0)
escaped = 0
while x.size:
    x = x + (1 - 1 / x**2) * dt + np.sqrt(2 * dt) * rng.standard_normal(x.size)
    escaped += np.count_nonzero(x >= 8)
    x = x[(x > 0.12) & (x < 8)]
p_paths = escaped / walkers
p_formula = escape(1.0, 1.0, 1.0)
p_sigma = np.sqrt(p_formula * (1 - p_formula) / walkers)
assert abs(p_paths - p_formula) < 4 * p_sigma + 0.001  # noise + time step

# Bessel form of the full integral
for a in (1e-4, 1e-2, 1.0, 10.0):
    assert abs(scale(1.0, a) / bessel_total(1.0, a) - 1) < 1e-7

# two-sided bounds, linear limit, first correction
gamma = np.euler_gamma
i0 = zero_field_integral(1.0, 1.0)
i1 = integrate(lambda s: s * np.exp(-1 / s), 0, 1.0, [0.1])
assert abs(scale(1.0, 0.0, 1.0) / i0 - 1) < 1e-8
for a in (1e-5, 1e-3, 1e-2, 0.1):
    p_num = scale(1.0, a, 1.0) / scale(1.0, a)
    floor = 1 - a * (1 + exp1(a))
    assert floor < a * scale(1.0, a) < 1
    assert a * i0 * np.exp(-a) < p_num < a * i0 / floor
p_low, p_high = [scale(1.0, a, 1.0) / scale(1.0, a) for a in (1e-6, 2e-6)]
log_slope = np.log(p_high / p_low) / np.log(2)
assert abs(log_slope - 1) < 1e-4
for a in (1e-3, 1e-2):
    rest = a * scale(1.0, a) - 1 - a * (np.log(a) + 2 * gamma - 1)
    assert abs(rest) < a**2 * abs(np.log(a))
a = 1e-3
ratio = scale(1.0, a, 1.0) / scale(1.0, a) / (a * i0)
correction = a * (np.log(1 / a) + 1 - 2 * gamma) - a * i1 / i0
assert abs(ratio - 1 - correction) < 1e-4

# upstream start: chance of reaching distance L against the field dies out
p10, p20 = [solve_backward(1.0, -0.5, 1.0, 0.03, L) for L in (10.0, 20.0)]
assert abs(p10 * scale(1.0, -0.5, 10.0) / scale(1.0, -0.5, 1.0) - 1) < 1e-3
assert abs(p20 / p10 * np.exp(5.0) - 1) < 0.1

# Poole-Frenkel limit of the full integral, z = 40
f_big = 400.0
pf_form = np.sqrt(np.pi) * f_big**-0.75 * np.exp(-2 * np.sqrt(f_big))
assert abs(scale(1.0, f_big) / pf_form - 1) < 0.015

# leak term of the solver against free diffusion with constant loss
free = solve_backward(0.0, 0.0, 2.0, 0.01, 40.0, leak=0.25)
assert abs(free - (1 - np.exp(-0.5 * 1.99))) < 1e-4

# ---------- worked example ----------
eps_r, temp, x0, field = 3.0, 300.0, 5.0, 1e-3
site_step, chain_gap, chain_length, mass = 0.5, 0.7, 5000.0, 0.1


def parameters(F, T=temp, eps=eps_r):
    volt = const.k * T / const.e
    rc = const.e / (4 * np.pi * const.epsilon_0 * eps * volt) * 1e9
    return rc, F * 0.1 / volt  # 1 MV/cm = 0.1 V/nm


rc, f = parameters(field)
a, z = rc * f, 2 * np.sqrt(rc * f)
pf_energy = np.sqrt(const.e * field * 1e8 / (np.pi * const.epsilon_0 * eps_r))
assert abs(pf_energy / (const.k * temp / const.e) / z - 1) < 1e-10
i0 = zero_field_integral(rc, x0)
p = escape(rc, f, x0)
for F in (1e-3, 1e-2, 1e-1):
    r, g = parameters(F)
    fd = solve_backward(r, g, x0, 0.4, 20 / g)
    assert abs(fd / escape(r, g, x0) - 1) < 1e-3
    if F == field:
        p_fd = fd
i1 = integrate(lambda s: s * np.exp(-rc / s), 0, x0, [1.0])
p_next = f * i0 * (1 + a * (np.log(1 / a) + 1 - 2 * gamma) - f * i1 / i0)

print("DIMENSIONLESS CHECK rc = f = x0 = 1")
print(f"escape, simulated paths: {p_paths:.4f} (std error {p_sigma:.4f})")
print(f"escape, Bessel formula: {p_formula:.4f}")
print(f"log-log slope of P against field at rc*f = 1e-6: {log_slope:.6f}")
print("EXAMPLE")
print(f"relative permittivity {eps_r:.1f}, temperature {temp:.0f} K")
print(f"start x0 = {x0:.1f} nm, field = {field:.4f} MV/cm")
print(f"thermal energy kT = {const.k * temp / const.e:.5f} eV")
print(f"Coulomb length rc = {rc:.3f} nm, rc/x0 = {rc / x0:.4f}")
print(f"f = {f:.6f} 1/nm, 1/f = {1 / f:.2f} nm")
print(f"rc*f = {a:.5f}, z = {z:.5f}, K1(z) = {k1(z):.5f}")
print(f"z*K1(z) = {z * k1(z):.5f}, lower bound {1 - a * (1 + exp1(a)):.5f}")
print(f"numerator S(x0) = {scale(rc, f, x0):.6f} nm")
print(f"denominator = {bessel_total(rc, f):.3f} nm")
print(f"zero-field integral I0 = {i0:.6f} nm")
print(f"escape probability P = {p:.4e}")
print(f"P from finite differences = {p_fd:.4e}")
print(f"linear law f*I0 = {f * i0:.4e}")
print(f"linear law with first correction = {p_next:.4e}")
print(f"slope dP/dF at zero field = {f * i0 / field:.5f} per MV/cm")
print(f"barrier top at {np.sqrt(rc / f):.2f} nm, "
      f"{rc / x0 + f * x0 - z:.3f} kT above the start")
print(f"field at which rc*f = 1: {field / a:.5f} MV/cm")
print("F (MV/cm) | z | P | linear law | P/linear | chance to reach end of 5 um chain")
for F in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    r, g = parameters(F)
    pe = escape(r, g, x0)
    pl = scale(r, g, x0) / scale(r, g, chain_length)
    print(f"{F:.0e} | {2 * np.sqrt(r * g):.4f} | {pe:.4e} | {g * i0:.4e} | "
          f"{pe / (g * i0):.4f} | {pl:.4e}")
print(f"zero field, chance to reach end of 5 um chain: {i0 / scale(rc, 0.0, chain_length):.4e}")
print("NEGLECTED EFFECTS at the main field")
print(f"three-dimensional zero-field factor exp(-rc/x0) = {np.exp(-rc / x0):.4e}")
print(f"chance to hop off the chain or escape along it before absorption, gap {chain_gap:.1f} nm,")
for anisotropy in (1e-3, 1e-5, 1e-7):
    leak = 4 * anisotropy / chain_gap**2
    left = solve_backward(rc, f, x0, 0.4, 20 / f, leak=leak)
    print(f"  sideways/along diffusion ratio {anisotropy:.0e}: {left:.4e}")
print(f"hopping sites {site_step:.1f} nm apart: "
      f"P = {solve_hopping(rc, f, x0, site_step):.4e}")
inner = scale(rc, f, 2.0)
print(f"capture radius 2 nm: P = "
      f"{(scale(rc, f, x0) - inner) / (bessel_total(rc, f) - inner):.4e}")
density = 1e14
debye = np.sqrt(const.epsilon_0 * eps_r * const.k * temp
                / (const.e**2 * density * 1e6)) * 1e9
p_screen = (scale(rc, f, x0, screening=debye) / scale(rc, f, screening=debye))
print(f"mean-field screening by {density:.0e} carriers/cm3, length {debye:.1f} nm: "
      f"P = {p_screen:.4e}")
exit_point = rc / (f * x0)
wave = np.sqrt(2 * mass * const.m_e * const.k * temp) / const.hbar * 1e-9
action = 2 * wave * integrate(
    lambda s: np.sqrt(max(rc / x0 + f * x0 - rc / s - f * s, 0.0)),
    x0, exit_point, [2 * x0, 10 * x0])
print(f"tunnelling (mass {mass:.1f} m_e): exit at {exit_point:.1f} nm, "
      f"exponent {action:.1f}")
print(f"energy gained from the applied field per site = {f * site_step:.5f} kT")
for eps in (2.5, 3.5):
    r, g = parameters(field, eps=eps)
    print(f"relative permittivity {eps:.1f}: P = {escape(r, g, x0):.4e}")
for T in (250.0, 350.0):
    r, g = parameters(field, T=T)
    print(f"temperature {T:.0f} K: P = {escape(r, g, x0):.4e}")
print("checks complete")
```

It prints:

```
DIMENSIONLESS CHECK rc = f = x0 = 1
escape, simulated paths: 0.2522 (std error 0.0031)
escape, Bessel formula: 0.2581
log-log slope of P against field at rc*f = 1e-6: 1.000017
EXAMPLE
relative permittivity 3.0, temperature 300 K
start x0 = 5.0 nm, field = 0.0010 MV/cm
thermal energy kT = 0.02585 eV
Coulomb length rc = 18.567 nm, rc/x0 = 3.7134
f = 0.003868 1/nm, 1/f = 258.52 nm
rc*f = 0.07182, z = 0.53598, K1(z) = 1.51411
z*K1(z) = 0.81154, lower bound 0.77543
numerator S(x0) = 0.022103 nm
denominator = 209.798 nm
zero-field integral I0 = 0.022472 nm
escape probability P = 1.0535e-04
P from finite differences = 1.0535e-04
linear law f*I0 = 8.6926e-05
linear law with first correction = 1.0096e-04
slope dP/dF at zero field = 0.08693 per MV/cm
barrier top at 69.28 nm, 3.197 kT above the start
field at which rc*f = 1: 0.01392 MV/cm
F (MV/cm) | z | P | linear law | P/linear | chance to reach end of 5 um chain
1e-05 | 0.0536 | 8.7356e-07 | 8.6926e-07 | 1.0049 | 5.0629e-06
1e-04 | 0.1695 | 8.9883e-06 | 8.6926e-06 | 1.0340 | 1.0566e-05
1e-03 | 0.5360 | 1.0535e-04 | 8.6926e-05 | 1.2120 | 1.0535e-04
1e-02 | 1.6949 | 2.0614e-03 | 8.6926e-04 | 2.3714 | 2.0614e-03
1e-01 | 5.3598 | 1.1689e-01 | 8.6926e-03 | 13.4471 | 1.1689e-01
zero field, chance to reach end of 5 um chain: 4.5972e-06
NEGLECTED EFFECTS at the main field
three-dimensional zero-field factor exp(-rc/x0) = 2.4396e-02
chance to hop off the chain or escape along it before absorption, gap 0.7 nm,
  sideways/along diffusion ratio 1e-03: 3.2521e-02
  sideways/along diffusion ratio 1e-05: 7.1072e-04
  sideways/along diffusion ratio 1e-07: 1.1540e-04
hopping sites 0.5 nm apart: P = 1.0267e-04
capture radius 2 nm: P = 1.0527e-04
mean-field screening by 1e+14 carriers/cm3, length 207.0 nm: P = 1.0905e-04
tunnelling (mass 0.1 m_e): exit at 960.0 nm, exponent 624.9
energy gained from the applied field per site = 0.00193 kT
relative permittivity 2.5: P = 4.5203e-05
relative permittivity 3.5: P = 1.9515e-04
temperature 250 K: P = 5.5916e-05
temperature 350 K: P = 1.6431e-04
checks complete
```
